# Why metal adatoms form fewer but stronger bonds: the square-root law: a program that tests the result

```python
# RESULT UNDER TEST: in the second-moment model a metal atom with Z neighbours has
# band energy -xi*sqrt(Z), so energy per bond falls with Z and an adatom has
# fewer but stronger bonds than a bulk atom.
# Symbols: xi = band strength, A = pair repulsion per site (both eV, at bulk spacing),
# p, q = decay rates of repulsion and hopping with x = r/r0 - 1,
# beta = rms d hopping, n_d = d electrons per atom. Lengths are in units of r0.
# Energy per bond: removal energy / broken bonds; in a uniform structure 2*E/Z.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.distance import cdist
from scipy.special import expit

E_COH, R0_NM, P, Q = 5.8, 0.277, 10.5, 4.0   # rough platinum-like values
WIDTH, N_D, TEMP = 7.0, 8.5, 1000.0          # eV, electrons, K
SMEAR = 0.08                                 # eV, numerical level smearing
HARTREE = const.physical_constants["Hartree energy in eV"][0]
KT = const.k * TEMP / const.e

# ---------- d-band tight binding, nearest neighbours ----------
BETA = WIDTH / 12.0          # rectangular band: W = sqrt(12*12)*beta in fcc
UNIT = BETA / np.sqrt((36 + 2 * 16 + 2 * 1) / 5)
DDS, DDP, DDD = -6 * UNIT, 4 * UNIT, -1 * UNIT
ex, ey, ez = np.eye(3)


def sym(a, b):
    return (np.outer(a, b) + np.outer(b, a)) / np.sqrt(2)


# d orbitals represented as orthonormal traceless symmetric tensors
D_ORB = np.array([sym(ex, ey), sym(ey, ez), sym(ez, ex),
                  (np.outer(ex, ex) - np.outer(ey, ey)) / np.sqrt(2),
                  (3 * np.outer(ez, ez) - np.eye(3)) / np.sqrt(6)])


def hop_block(n):
    u = np.cross(n, ex if abs(n[0]) < 0.8 else ey)
    u /= np.linalg.norm(u)
    v = np.cross(n, u)
    sigma = np.sqrt(1.5) * (np.outer(n, n) - np.eye(3) / 3)
    cs, c1, c2 = [np.einsum("aij,ij->a", D_ORB, t)
                  for t in (sigma, sym(n, u), sym(n, v))]
    ps, pp = np.outer(cs, cs), np.outer(c1, c1) + np.outer(c2, c2)
    return DDS * ps + DDP * pp + DDD * (np.eye(5) - ps - pp)


def hamiltonian(cell, atoms, mesh):
    """Bloch matrices on half of a shifted mesh (time reversal gives the rest)."""
    axes = [(np.arange(m) + 0.5) / m for m in mesh]
    axes[0] = axes[0][: mesh[0] // 2]
    k = np.array(list(itertools.product(*axes)))
    n = len(atoms)
    h = np.zeros((len(k), 5 * n, 5 * n), complex)
    coord = np.zeros(n)
    images = itertools.product(*[(-1, 0, 1) if m > 1 else (0,) for m in mesh])
    for image in images:
        phase = np.exp(2j * np.pi * (k @ np.array(image)))[:, None, None]
        for i, j in itertools.product(range(n), repeat=2):
            d = atoms[j] + np.array(image) @ cell - atoms[i]
            if abs(np.linalg.norm(d) - 1) < 1e-3:
                h[:, 5*i:5*i+5, 5*j:5*j+5] += phase * hop_block(d)
                coord[i] += 1
    return h, coord


def neutral_site_energies(h, n_d):
    """Band energy of each atom relative to its own level, all atoms neutral."""
    nk, size = h.shape[:2]
    n = size // 5
    shift = np.zeros(n)
    for _ in range(100):
        e, c = np.linalg.eigh(h + np.diag(np.repeat(shift, 5)))
        mu = brentq(lambda m: 2 * expit((m - e) / SMEAR).sum() / nk - n * n_d,
                    e.min() - 3, e.max() + 3)
        f = 2 * expit((mu - e) / SMEAR) / nk
        weight = (abs(c) ** 2).reshape(nk, n, 5, size).sum(axis=2)
        pop = np.einsum("kav,kv->a", weight, f)
        error = abs(pop - n_d).max()
        if error < 5e-4:
            break
        shift += 0.15 * (pop - n_d)
    return np.einsum("kav,kv->a", weight, f * e) - shift * pop, error


one = np.zeros((1, 3))
a1, a2 = ex, 0.5 * ex + np.sqrt(0.75) * ey
step = (a1 + a2) / 3 + np.sqrt(2 / 3) * ez       # fcc(111) layer-to-layer vector
structures = {
    "dimer": (9 * np.eye(3), np.array([0 * ex, ex]), (2, 1, 1)),
    "chain": (np.diag([1., 9, 9]), one, (200, 1, 1)),
    "square layer": (np.diag([1., 1, 9]), one, (40, 40, 1)),
    "triangular layer": (np.array([a1, a2, 9 * ez]), one, (40, 40, 1)),
    "simple cubic": (np.eye(3), one, (14, 14, 14)),
    "bcc": ((np.ones((3, 3)) - 2 * np.eye(3)) / np.sqrt(3), one, (14, 14, 14)),
    "fcc": ((np.ones((3, 3)) - np.eye(3)) / np.sqrt(2), one, (14, 14, 14)),
}
bands = {name: hamiltonian(*s) for name, s in structures.items()}
z_list = np.array([b[1][0] for b in bands.values()])
assert list(z_list) == [1, 2, 4, 6, 6, 8, 12]
exponents, table = {}, {}
for filling in (5.0, 7.0, N_D):
    energy = np.array([-neutral_site_energies(b[0], filling)[0][0]
                       for b in bands.values()])
    table[filling] = energy
    exponents[filling] = np.polyfit(np.log(z_list), np.log(energy), 1)[0]
    # band shape differs between lattices, so the root is approximate;
    # constant pair bonds would give exponent 1
    assert abs(exponents[filling] - 0.5) < 0.15
tb = table[N_D]
tb_bond = 2 * tb / z_list
assert tb_bond[-1] < 0.5 * tb_bond[0]
friedel = WIDTH / 20 * N_D * (10 - N_D)
assert abs(tb[-1] / friedel - 1) < 0.3           # real band is not rectangular

# adatom on a four-layer fcc(111) slab, 2x2 surface cell
slab = np.array([i * a1 + j * a2 + l * step
                 for l in range(-3, 1) for i in range(2) for j in range(2)])
cell = np.array([2 * a1, 2 * a2, 20 * ez])
h_clean, _ = hamiltonian(cell, slab, (4, 4, 1))
h_ad, coord_ad = hamiltonian(cell, np.vstack([slab, step]), (4, 4, 1))
mu2 = np.einsum("kij,kji->ki", h_ad, h_ad).real.mean(axis=0)
mu2 = mu2.reshape(-1, 5).mean(axis=1)
assert coord_ad[-1] == 3 and np.allclose(mu2, coord_ad * BETA ** 2)
site_clean, err_clean = neutral_site_energies(h_clean, N_D)
site_ad, err_ad = neutral_site_energies(h_ad, N_D)
assert max(err_clean, err_ad) < 0.01
tb_ads = site_clean.sum() - site_ad.sum()
tb_ratio = tb_ads / tb[-1]
root_ratio = (np.sqrt(3) + 3 * (np.sqrt(10) - 3)) / np.sqrt(12)
pair_ratio = 3 / 6
assert abs(tb_ratio - root_ratio) < abs(tb_ratio - pair_ratio)
site_ratio = -site_ad[-1] / tb[-1]
assert abs(site_ratio - np.sqrt(3 / 12)) < abs(site_ratio - 3 / 12)

# ---------- second-moment potential with repulsion ----------
grid = np.array(list(itertools.product(range(-4, 5), repeat=3)))
fcc_r = np.linalg.norm(grid @ structures["fcc"][0], axis=1)


def fit_potential(cutoff):
    """A and xi from cohesive energy and bulk equilibrium at r0."""
    r = fcc_r[(fcc_r > 0.1) & (fcc_r < cutoff)]
    rep, hop = np.exp(-P * (r - 1)), np.exp(-2 * Q * (r - 1))
    root = np.sqrt(hop.sum())
    ratio = Q * (r * hop).sum() / (P * (r * rep).sum() * root)
    xi_fit = E_COH / (root - ratio * rep.sum())
    return ratio * xi_fit, xi_fit


NEAR, FAR = 1.2, 2.05
xi = E_COH / (np.sqrt(12) * (1 - Q / P))
A = Q * xi / (P * np.sqrt(12))
assert np.allclose(fit_potential(NEAR), (A, xi))


def relaxed_shell(z, p, q):
    """Numerical minimum when all z bonds of every atom stretch together."""
    x_s = E_COH / (np.sqrt(12) * (1 - q / p))
    a_s = q * x_s / (p * np.sqrt(12))
    m = minimize_scalar(lambda x: z * a_s * np.exp(-p * x)
                        - x_s * np.sqrt(z) * np.exp(-q * x),
                        bounds=(-0.8, 0.8), method="bounded",
                        options={"xatol": 1e-10})
    return m.x, -m.fun


cohesion_power = (P - 2 * Q) / (2 * (P - Q))
bond_power = -P / (2 * (P - Q))
for z in (3, 6, 9, 12):
    x_num, e_num = relaxed_shell(z, P, Q)
    assert abs(x_num - np.log(z / 12) / (2 * (P - Q))) < 1e-5
    assert abs(e_num - E_COH * (z / 12) ** cohesion_power) < 1e-7
    assert abs(e_num / z - E_COH / 12 * (z / 12) ** bond_power) < 1e-7
assert relaxed_shell(3, 7.0, 4.0)[1] > relaxed_shell(12, 7.0, 4.0)[1]  # p < 2q
z_star = 12 * (P / (2 * Q)) ** 2
z_num = minimize_scalar(lambda z: z * A - xi * np.sqrt(z), bounds=(1, 80),
                        method="bounded", options={"xatol": 1e-8}).x
assert abs(z_num - z_star) < 1e-3


def cluster_energy(pos, cutoff=NEAR, a=A, x=xi):
    d = cdist(pos, pos)
    rows, cols = np.nonzero((d > 0.1) & (d < cutoff))
    s = d[rows, cols] - 1
    hop = np.bincount(rows, np.exp(-2 * Q * s), minlength=len(pos))
    return a * np.exp(-P * s).sum() - x * np.sqrt(hop).sum()


def site(i, j, layer):
    return i * a1 + j * a2 + layer * step


index = [(i, j, l) for l in range(-4, 1) for i in range(12) for j in range(12)]
base = np.array([site(*s) for s in index])
adatom = site(5, 5, 1)
e_base = cluster_energy(base)
with_ad = np.vstack([base, adatom])
e_des = e_base - cluster_energy(with_ad)
e_des_formula = xi * (np.sqrt(3) + 3 * (np.sqrt(10) - 3)) - 6 * A
assert abs(e_des - e_des_formula) < 1e-8

terrace = np.array([site(i, j, 1) for j in range(5) for i in range(12)]
                   + [site(i, 5, 1) for i in range(5)])
stepped = np.vstack([base, terrace])
e_kink = cluster_energy(stepped) - cluster_energy(np.vstack([stepped, adatom]))
assert abs(e_kink - E_COH) < 1e-8
pair = np.vstack([with_ad, site(6, 5, 1)])
e_first = e_base - cluster_energy(pair) - 2 * e_des
e_first_formula = xi * (2 * (2 - np.sqrt(3)) + np.sqrt(11) - 3
                        - 2 * (np.sqrt(10) - 3)) - 2 * A
assert abs(e_first - e_first_formula) < 1e-8
bulk_bond = E_COH / 6
kink_lateral = (e_kink - e_des) / 3
assert e_des / 3 > bulk_bond > e_first > kink_lateral > 0

# ---------- size of neglected effects ----------


def raised(dz):
    return np.vstack([base, adatom + dz * ez])


relax = minimize_scalar(lambda dz: cluster_energy(raised(dz)),
                        bounds=(-0.15, 0.1), method="bounded",
                        options={"xatol": 1e-6})
e_des_relaxed = e_base - relax.fun
bond_relaxed = np.sqrt(1 / 3 + (np.sqrt(2 / 3) + relax.x) ** 2)
one_d = minimize_scalar(lambda x: 6 * A * np.exp(-P * x) - xi * (
    np.sqrt(3) * np.exp(-Q * x) + 3 * (np.sqrt(9 + np.exp(-2 * Q * x)) - 3)),
    bounds=(-0.15, 0.1), method="bounded", options={"xatol": 1e-9})
assert abs(one_d.fun + e_des_relaxed) < 1e-5 and bond_relaxed < 1

a_far, xi_far = fit_potential(FAR)
e_des_far = (cluster_energy(base, FAR, a_far, xi_far)
             - cluster_energy(with_ad, FAR, a_far, xi_far))
ATOM_OFFSET = 0.5                                # eV, assumed size
e_des_offset = e_des * (E_COH + ATOM_OFFSET) / E_COH - ATOM_OFFSET


def stiffness_det(pos, atom, h=1e-3):
    k = np.zeros((3, 3))
    for i, j in itertools.product(range(3), repeat=2):
        for s, t in itertools.product((1, -1), repeat=2):
            moved = pos.copy()
            moved[atom, i] += s * h
            moved[atom, j] += t * h
            k[i, j] += s * t * cluster_energy(moved) / (4 * h * h)
    assert np.linalg.eigvalsh((k + k.T) / 2).min() > 0
    return np.linalg.det(k)


prefactor = np.sqrt(stiffness_det(base, index.index((6, 6, -2)))
                    / stiffness_det(raised(relax.x), len(base)))


def density(removal):
    return np.exp(-(E_COH - removal) / KT)


# ---------- output ----------
print(f"Input cohesive energy {E_COH} eV, spacing {R0_NM} nm, p {P}, q {Q}")
print(f"Input d-band width {WIDTH} eV, d electrons {N_D}, temperature {TEMP:.0f} K")
print(f"rms d hopping beta: {BETA:.4f} eV")
print(f"ddsigma, ddpi, dddelta: {DDS:.3f}, {DDP:.3f}, {DDD:.3f} eV")
print("d-band structures: Z, band energy per atom (eV), per bond (eV)")
for name, z, e, b in zip(structures, z_list, tb, tb_bond):
    print(f"  {name}: {z:.0f}, {e:.3f}, {b:.3f}")
for filling, power in exponents.items():
    print(f"Fitted exponent of band energy in Z, {filling} d electrons: {power:.3f}")
print(f"Rectangular-band energy, fcc: {friedel:.3f} eV")
print(f"d-band slab: adatom adsorption band energy {tb_ads:.3f} eV")
print(f"d-band slab: per adatom bond {tb_ads/3:.3f} eV, per bulk bond {tb[-1]/6:.3f} eV")
print(f"Adsorption/bulk band energy: d-band slab {tb_ratio:.3f}")
print(f"  root law {root_ratio:.3f}, constant pair bonds {pair_ratio:.3f}")
print(f"Adatom/bulk site energy: d-band slab {site_ratio:.3f}, root law 0.5 = sqrt(3/12)")
print(f"Largest charge error in slabs: {max(err_clean, err_ad):.1e} electrons")
print(f"xi: {xi:.4f} eV, A: {A:.4f} eV")
print(f"Bulk band term xi*sqrt(12): {xi*np.sqrt(12):.3f} eV")
print(f"Share of it given by the d band alone: {tb[-1]/(xi*np.sqrt(12)):.2f}")
print(f"Relaxed cohesion exponent: {cohesion_power:.4f}, per bond: {bond_power:.4f}")
print(f"Z* where an added bond stops attracting: {z_star:.2f}")
print(f"Adatom removal energy: {e_des:.3f} eV = {e_des/HARTREE:.4f} hartree")
print(f"  own band term {xi*np.sqrt(3):.3f} eV, neighbours' band term "
      f"{3*xi*(np.sqrt(10)-3):.3f} eV, repulsion {6*A:.3f} eV")
print(f"  per bond {e_des/3:.3f} eV; bulk bond {bulk_bond:.3f} eV; "
      f"ratio {e_des/3/bulk_bond:.3f}")
print(f"Adatom removal with constant pair bonds: {3*bulk_bond:.3f} eV")
print(f"Kink removal energy: {e_kink:.3f} eV")
print(f"First lateral bond (adatom pair): {e_first:.3f} eV")
print(f"Mean lateral bond at kink: {kink_lateral:.3f} eV")
print(f"Kink-to-terrace energy: {e_kink-e_des:.3f} eV; pair bonds {E_COH/2:.3f} eV")
print(f"Adatoms per site at {TEMP:.0f} K: {density(e_des):.2e}; "
      f"pair bonds {density(E_COH/2):.2e}")
print(f"Relaxed adatom: bond {bond_relaxed*R0_NM:.4f} nm, removal {e_des_relaxed:.3f} eV")
print(f"  relaxed adatoms per site: {density(e_des_relaxed):.2e}")
print(f"Range to 2.05 r0, refitted: adatom removal {e_des_far:.3f} eV")
print(f"Free atom lower by {ATOM_OFFSET} eV: adatom removal {e_des_offset:.3f} eV")
print(f"Adatom's own vibrational factor in its density, surface stiffening left out: {prefactor:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
Input cohesive energy 5.8 eV, spacing 0.277 nm, p 10.5, q 4.0
Input d-band width 7.0 eV, d electrons 8.5, temperature 1000 K
rms d hopping beta: 0.5833 eV
ddsigma, ddpi, dddelta: -0.935, 0.624, -0.156 eV
d-band structures: Z, band energy per atom (eV), per bond (eV)
  dimer: 1, 1.230, 2.461
  chain: 2, 1.975, 1.975
  square layer: 4, 2.578, 1.289
  triangular layer: 6, 3.001, 1.000
  simple cubic: 6, 3.290, 1.097
  bcc: 8, 3.297, 0.824
  fcc: 12, 4.011, 0.668
Fitted exponent of band energy in Z, 5.0 d electrons: 0.543
Fitted exponent of band energy in Z, 7.0 d electrons: 0.485
Fitted exponent of band energy in Z, 8.5 d electrons: 0.461
Rectangular-band energy, fcc: 4.462 eV
d-band slab: adatom adsorption band energy 2.608 eV
d-band slab: per adatom bond 0.869 eV, per bulk bond 0.668 eV
Adsorption/bulk band energy: d-band slab 0.650
  root law 0.641, constant pair bonds 0.500
Adatom/bulk site energy: d-band slab 0.432, root law 0.5 = sqrt(3/12)
Largest charge error in slabs: 4.9e-04 electrons
xi: 2.7047 eV, A: 0.2974 eV
Bulk band term xi*sqrt(12): 9.369 eV
Share of it given by the d band alone: 0.43
Relaxed cohesion exponent: 0.1923, per bond: -0.8077
Z* where an added bond stops attracting: 20.67
Adatom removal energy: 4.217 eV = 0.1550 hartree
  own band term 4.685 eV, neighbours' band term 1.317 eV, repulsion 1.785 eV
  per bond 1.406 eV; bulk bond 0.967 eV; ratio 1.454
Adatom removal with constant pair bonds: 2.900 eV
Kink removal energy: 5.800 eV
First lateral bond (adatom pair): 0.833 eV
Mean lateral bond at kink: 0.528 eV
Kink-to-terrace energy: 1.583 eV; pair bonds 2.900 eV
Adatoms per site at 1000 K: 1.05e-08; pair bonds 2.42e-15
Relaxed adatom: bond 0.2535 nm, removal 4.762 eV
  relaxed adatoms per site: 5.88e-06
Range to 2.05 r0, refitted: adatom removal 4.293 eV
Free atom lower by 0.5 eV: adatom removal 4.080 eV
Adatom's own vibrational factor in its density, surface stiffening left out: 1.81
ALL CHECKS PASSED
```
